# Mott's ac conductivity from resonant pairs of localized states

In the gated GaAs layer computed below, the localized wave functions decay over 50 nm, yet in the pair model, with the tunnelling amplitude assumed there, the electrons that absorb a 3 GHz field move at least 307 nm, six decay lengths, and about 330 nm on average. The photon energy, 0.0124 meV, selects that distance. Two localized states much closer together repel each other in energy by more than one photon. Two states much farther apart are too weakly coupled to share an electron. What absorbs lies in a thin shell between these cases, and the radius of the shell grows as the logarithm of the inverse frequency.

## Result and conditions

Let \(\nu\) be the density of states per volume, energy and spin, \(\xi\) the decay length of the wave-function amplitude, and \(I(r)=I_0e^{-r/\xi}\) the tunnelling amplitude between states a distance \(r\) apart. In \(d\) dimensions, with \(S_d=2,2\pi,4\pi\) for \(d=1,2,3\), the real part of the conductivity per spin is

\[
\sigma(\omega)=\frac{\pi S_d}{4d}\,\frac{e^2}{\hbar}\,(\hbar\omega)^2\nu^2\xi^{d+2}P_d(L),\qquad L=\ln\frac{2I_0}{\hbar\omega},
\]
\[
P_d(L)=\int_0^{\pi/2}\sin\theta\,(L-\ln\sin\theta)^{d+1}d\theta\;\to\;L^{d+1}\quad(L\gg1).
\]

This is Mott's law \(\omega^2\ln^{d+1}(1/\omega)\). It assumes non-interacting electrons, \(\nu\) flat near the Fermi level, \(\hbar\omega\ll I_0\), few resonant partners per state, and no phonon-assisted loss. From here on \(\hbar=e=1\), until the numbers for GaAs.

## From absorbed power to a sum over states

A field \(F\cos\omega t\) along \(x\) adds \(xF\cos\omega t\) to the Hamiltonian. Its part that raises the energy has amplitude \(F/2\), so the golden rule gives the rate

\[
2\pi\frac{F^2}{4}|x_{\alpha\beta}|^2\,\delta(E_\beta-E_\alpha-\omega)
\]

for \(\alpha\to\beta\). Absorption needs \(\alpha\) full and \(\beta\) empty; emission needs the reverse. The difference of the two weights is \(f_\alpha(1-f_\beta)-f_\beta(1-f_\alpha)=f_\alpha-f_\beta\). Each event carries energy \(\omega\). Equating the net power to the Joule loss \(\tfrac12\sigma F^2V\) in volume \(V\) gives

\[
\sigma(\omega)=\frac{\pi\omega}{V}\sum_{\alpha\beta}|x_{\alpha\beta}|^2(f_\alpha-f_\beta)\,\delta(E_\beta-E_\alpha-\omega).
\]

The prefactor was tested in real time. A half-filled disordered chain of 24 sites was driven by a weak Gaussian pulse, and the absorbed energy was compared with \((V/\pi)\int_0^\infty\sigma|F_\omega|^2d\omega\), where \(F_\omega\) is the Fourier transform of the pulse. The ratio was 1.00003.

## One pair

Take two localized states with energies \(\bar E\pm\Delta/2\), coupled by \(I\). The Hamiltonian and its level splitting are

\[
H=\bar E+\begin{pmatrix}\Delta/2&I\\ I&-\Delta/2\end{pmatrix},\qquad \Gamma=\sqrt{\Delta^2+4I^2}.
\]

With \(\cos\varphi=\Delta/\Gamma\) and \(\sin\varphi=2I/\Gamma\), the eigenstates are

\[
|+\rangle=\cos\tfrac\varphi2|1\rangle+\sin\tfrac\varphi2|2\rangle,\qquad
|-\rangle=-\sin\tfrac\varphi2|1\rangle+\cos\tfrac\varphi2|2\rangle .
\]

Measured from the midpoint, the position operator is \(\pm r_x/2\) on the two states. The direct dipole between the two orbitals is neglected: it is of order \(e^{-r/\xi}\) up to powers of \(r\), smaller than the term kept below by a factor of order \(\omega/I_0\). Then

\[
\langle-|x|+\rangle=-\frac{r_x}{2}\,2\sin\tfrac\varphi2\cos\tfrac\varphi2=-\frac{r_x}{2}\sin\varphi=-r_x\frac{I}{\Gamma}.
\]

Absorption requires \(\Gamma=\omega\). Since \(\Gamma\ge2I\), pairs with \(2I(r)>\omega\) cannot absorb. The smallest allowed separation is the Mott distance

\[
r_\omega=\xi\ln\frac{2I_0}{\omega}=\xi L .
\]

At \(r_\omega\) the absorbing pair has \(\Delta=0\): its electron is shared equally and the dipole is \(r_x/2\). Farther out the detuning takes over and the squared dipole falls as \(r_x^2e^{-2r/\xi}\).

## Summing over pairs

The number of unordered pairs is \(\tfrac12V\nu^2\,d^dr\,d\varepsilon_1d\varepsilon_2\), and \(d\varepsilon_1d\varepsilon_2=d\bar E\,d\Delta\), since the Jacobian has modulus one. For \(\omega>0\) the initial state is the lower level. Two integrals are needed.

The first, over \(\bar E\), contains the occupations:

\[
\int[f(E)-f(E+\omega)]\,dE=\int_0^\omega ds\int\bigl[-f'(E+s)\bigr]dE=\omega .
\]

It does not depend on temperature, because \(f\) falls from one to zero whatever its width. This holds for flat \(\nu\) and independent electrons.

The second, over \(\Delta\), has two roots \(\Delta=\pm\sqrt{\omega^2-4I^2}\) with slope \(|d\Gamma/d\Delta|=|\Delta|/\omega\):

\[
\int d\Delta\,\delta(\Gamma-\omega)=\frac{2\omega}{\sqrt{\omega^2-4I^2}}=\frac{2}{\sqrt{1-4I^2/\omega^2}} .
\]

The 2 cancels the \(\tfrac12\) of unordered pairs. The directional average replaces \(r_x^2\) by \(r^2/d\), and \(d^dr=S_dr^{d-1}dr\), so

\[
\sigma=\frac{\pi\omega^2\nu^2S_d}{d}\int_{r_\omega}^{\infty}dr\,r^{d+1}\frac{(I/\omega)^2}{\sqrt{1-4I^2/\omega^2}} .
\]

Substitute \(u=2I/\omega=e^{-(r-r_\omega)/\xi}\). Then \(r=\xi(L-\ln u)\), \(dr=-\xi\,du/u\) and \((I/\omega)^2=u^2/4\). The integral becomes

\[
\frac{\xi^{d+2}}4\int_0^1\frac{u\,(L-\ln u)^{d+1}}{\sqrt{1-u^2}}\,du=\frac{\xi^{d+2}}4P_d(L),
\]

where \(u=\sin\theta\) gives the form of \(P_d\) stated above and removes the inverse-square-root singularity at \(u=1\); only a mild logarithm remains at \(\theta=0\). Implementations should use that form. This completes the derivation for a fixed law \(I(r)\).

The powers of the logarithm can now be traced. The squared dipole supplies \(r_\omega^2\), the area of the shell \(r_\omega^{d-1}\), and its thickness is of order \(\xi\), with no logarithm. At leading order the weight between \(u_0\) and 1 is \(\sqrt{1-u_0^2}\), so half of it comes from \(u>0.87\), that is, from within about \(0.14\,\xi\) of \(r_\omega\).

The first correction needs one integral. Integrating by parts with \(1-\cos\theta\) as the antiderivative of \(\sin\theta\) makes the boundary terms vanish:

\[
\int_0^{\pi/2}\!\sin\theta\ln\sin\theta\,d\theta=-\int_0^{\pi/2}\!\frac{(1-\cos\theta)\cos\theta}{\sin\theta}d\theta=-\int_0^1\!\frac{c\,dc}{1+c}=-(1-\ln2).
\]

The middle step uses \((1-\cos\theta)/\sin\theta=\sin\theta/(1+\cos\theta)\) and \(c=\cos\theta\). Hence

\[
P_d=L^{d+1}\Bigl[1+\frac{(d+1)(1-\ln2)}{L}+O(L^{-2})\Bigr].
\]

The pair integral was tested by diagonalizing sampled two-site Hamiltonians with \(I_0=\xi=1\) and splittings from 0.0008 to 0.0012. The ratio of sampled to derived weight was 1.0004 in one, two and three dimensions.

## Tunnelling that fluctuates

In a disordered chain \(I\) is not a fixed function of \(r\). Model \(\ln(I_0/I)\) as Gaussian with mean \(s=r/\xi\) and variance \(\kappa s\). In \(d=1\) the factor \(z^2\), with \(z=L-\ln u\), is then replaced by the average of \(s^2\) over all distances at which \(\ln(I_0/I)\) takes the value \(z\). Its generating function is

\[
G(\lambda)=\int_0^\infty\frac{ds}{\sqrt{2\pi\kappa s}}\exp\Bigl[-\lambda s-\frac{(z-s)^2}{2\kappa s}\Bigr].
\]

Expanding the square gives \(e^{z/\kappa}\) times an integral of the type

\[
\int_0^\infty\frac{ds}{\sqrt s}e^{-A/s-Bs}=\sqrt{\frac{\pi}{B}}\,e^{-2\sqrt{AB}},\qquad A=\frac{z^2}{2\kappa},\quad B=\frac{1+2\kappa\lambda}{2\kappa}.
\]

To prove this formula, set \(s=\sqrt{A/B}\,e^v\). The exponent becomes \(-2\sqrt{AB}\cosh v\), and the part of \(e^{v/2}\) even in \(v\) is \(\cosh(v/2)\). With \(p=\sinh(v/2)\) one has \(\cosh v=1+2p^2\), and a Gaussian integral over \(p\) remains. With \(q=\sqrt{1+2\kappa\lambda}\),

\[
G=\frac1q\,e^{z(1-q)/\kappa}.
\]

To second order, \(q=1+\kappa\lambda-\tfrac12\kappa^2\lambda^2\), so

\[
G=\Bigl[1-z\lambda+\tfrac12(z^2+\kappa z)\lambda^2\Bigr]\Bigl[1-\kappa\lambda+\tfrac32\kappa^2\lambda^2\Bigr]+O(\lambda^3).
\]

The average of \(s^2\) is twice the coefficient of \(\lambda^2\):

\[
z^2+3\kappa z+3\kappa^2 .
\]

The coefficient of \(\ln^2\) is therefore unchanged in this model, but the approach to it is slow. For \(z=6\) and \(\kappa=1\) the average is 1.58 times \(z^2\), which direct quadrature confirms. An absolute comparison at moderate \(L\) would depend strongly on such corrections and on the unknown \(I_0\), so the chain is compared through slopes.

## Check on disordered chains

The chain has hopping 1, lattice constant 1 and site energies spread uniformly over a width of 6. For \(d=1\) the law reads

\[
Q(\omega)\equiv\frac{\sigma}{\pi\omega^2}=\tfrac12\nu^2\xi^3P_1(L).
\]

Both the unknown \(I_0\) and corrections of relative order \(1/L\) add a constant to \(\sqrt Q\) at leading order. The slope of \(\sqrt Q\) against \(\ln(1/\omega)\) should thus approach \(\sqrt{\langle\nu^2\xi^3\rangle/2}\), averaged over the energy window \(|E|<1.5\).

Here \(\nu\) comes from the spectra (mean 0.132 per site and unit of hopping). The length \(\xi\) comes from a separate calculation: the recursion \(R_{n+1}=E-\varepsilon_n-1/R_n\) for the ratio of neighbouring amplitudes, with \(1/\xi=\langle\ln|R|\rangle\). It gives 2.5 to 2.9 sites across the window. The variance of the same logarithm gives \(\kappa=0.96\).

Eigenstates were computed on 2600 rings of 120 sites. A ring has no edges but also no single-valued position, so the dipole is taken from the current. The identity \(\langle\alpha|[H,x]|\beta\rangle=(E_\alpha-E_\beta)x_{\alpha\beta}\) gives

\[
|x_{\alpha\beta}|=\frac1\omega\Bigl|\sum_n\bigl[\psi_\alpha(n)\psi_\beta(n+1)-\psi_\alpha(n+1)\psi_\beta(n)\bigr]\Bigr| .
\]

Averaging \(\sigma\) over chemical potentials in the window of width 3 turns \(f_\alpha-f_\beta\) into \(\omega/3\) for each pair centred there. So \(Q\) in a frequency bin is the sum of \(|x_{\alpha\beta}|^2\) over such pairs, averaged over rings and divided by \(3\times120\) and by the bin width.

For the separation of the two centres, the operator \(e^{2\pi in/120}\) is written as a \(2\times2\) matrix in the space of the two eigenstates. The phases of its eigenvalues locate the centres.

Between the highest frequency bin (0.026 to 0.06) and the lowest (0.0010 to 0.0023), \(Q\) grows from 2.2 to 9.6. A pure \(\omega^2\) law would keep it constant. The mean pair distance, weighted by the squared dipole, grows from 11.2 to 21.3 sites. The fitted slopes are:

| Slope against \(\ln(1/\omega)\) | Rings | Leading-log value |
|---|---|---|
| \(\sqrt Q\) | 0.459 ± 0.024 | 0.424 |
| distance (sites) | 3.08 ± 0.10 | 2.76 |

The fits weight each bin's residual by the fourth root of its width. The first slope is 8% above the leading-log value, or 1.5 statistical errors. It is not converged to the digits shown: equal weights give 0.473, and open chains of 300 sites give about 0.48 for \(\sqrt Q\) and 3.1 to 3.4 for the distance, so this excess may be real too. The second is 11% above, or about three errors, so that excess is probably real. The fluctuation model above does not explain the first excess: \(\sqrt{z^2+3\kappa z+3\kappa^2}=\sqrt{(z+\tfrac32\kappa)^2+\tfrac34\kappa^2}\) rises more slowly than \(z\), which would lower the slope. The cause of the excesses was not identified. The test allowed for deviations of this size: three statistical errors plus 8% of the expected value for \(\sqrt Q\), and plus 15% for the distance. The data support the coefficient to within about 10 to 15% and the growth of the pair distance. They span less than two decades of frequency and do not determine the exponent of the logarithm independently.

## Repulsion between electrons

Consider spinless electrons first, with repulsion \(V\) when both sites are full. Energies are measured from the chemical potential, at zero temperature. The pair has energy 0 when empty, \(\bar E-\Gamma/2\) with one electron, and \(2\bar E+V\) with two. One electron is the ground state for

\[
-V-\frac\Gamma2<\bar E<\frac\Gamma2 ,
\]

a window of width \(\omega+V\) instead of \(\omega\). The conductivity gains the factor \(1+V(r_\omega)/\omega\) at leading logarithm.

With spin and an on-site repulsion \(U\) much larger than \(\omega\), \(I\) and \(V\), a pair can absorb in four separate regions of site energies:

- One electron on two nearly degenerate sites. This has the spinless weight.
- Three electrons, that is, one mobile hole. The window lies between \(\bar E=-U-2V-\Gamma/2\) and \(-U-V+\Gamma/2\), again of width \(\Gamma+V\).
- Two electrons with \(\varepsilon_1\approx-U\), \(\varepsilon_2\approx0\). The singlets with occupations (2,0) and (1,1) are coupled by \(\sqrt2I\). Put \(a=\varepsilon_1+U\) and \(b=\varepsilon_2+V\). Relative to one electron on site 1, the lower singlet has energy \((a+b)/2-\Gamma/2\), now with \(\Gamma^2=(a-b)^2+8I^2\), and three electrons have \(a+b+V\). The window for \((a+b)/2\) is again \(\Gamma+V\) wide.
- The same with the sites exchanged.

The factor \(\sqrt2\) shifts \(L\) by \(\ln\sqrt2\) and leaves the leading term alone. The four weights are equal if the density of site energies is the same near \(-U\) as near zero, which is assumed here. They replace the two of free spins, so the conductivity summed over spins is multiplied by

\[
2\Bigl(1+\frac{V(r_\omega)}{\omega}\Bigr).
\]

Diagonalizing the spinful pair for splittings between 0.5 and 1.5 with \(U=20\) gave weights of 1.97 for \(V=0\) and 2.94 for \(V=0.5\), where the formula gives 2 and 3. In that test \(V\) did not depend on distance.

When \(V\gg\omega\) the frequency dependence itself changes. For unscreened repulsion, \(V\propto1/r_\omega\), and with \(\nu\) still taken as flat the law becomes \(\omega\ln^d(1/\omega)\). Mott's form thus needs \(V(r_\omega)<\hbar\omega\), which a nearby metal gate can provide over a limited range of frequency.

## Worked example: a gated GaAs layer

The inputs are rough typical material values, mass \(0.067\,m_e\) and relative permittivity about 13 (entered as 12.9), with chosen \(\xi=50\) nm, gate distance 20 nm, frequency 3 GHz and temperature 20 mK. The density of states is that of the clean band,

\[
\nu=\frac{m}{2\pi\hbar^2}=1.40\times10^{-4}\ \text{meV}^{-1}\text{nm}^{-2}.
\]

For \(I_0\) the level spacing in a localization area is used, a rough choice that the theory does not fix: \(I_0=1/(\nu\xi^2)=2.86\) meV. Then

\[
L=\ln\frac{2\times2.86}{0.0124}=6.13,\qquad r_\omega=50\times6.13=307\ \text{nm}.
\]

In two dimensions \(\pi S_2/8=\pi^2/4\). With two spins and \(e^2/\hbar=2\pi e^2/h\), the leading logarithm gives

\[
\sigma=2\cdot\frac{\pi^2}{4}\cdot2\pi\,\frac{e^2}{h}\Bigl(\frac{0.0124}{2.86}\Bigr)^2(6.13)^3\approx0.13\,\frac{e^2}{h}=5.2\times10^{-6}\ \text{S}.
\]

The full \(P_2\) is 1.17 times \(L^3\), which raises this to \(6.1\times10^{-6}\) S, or \(0.16\,e^2/h\). The choice of \(I_0\) matters more than this correction: doubling it with \(\nu\) and \(\xi\) fixed adds 0.69 to \(L\) and raises \(L^3\) by 38%. Dividing it by ten shortens \(r_\omega\) to about 190 nm and lowers \(L^3\) about fourfold.

The neglected effects are sized as follows.

- **Crowding.** The number of states in a shell of thickness \(\xi\) and energy width \(\hbar\omega\) is \(2\pi r_\omega\xi\nu\hbar\omega=0.17\) per spin. The whole disc of radius \(r_\omega\) holds \(\pi r_\omega^2\nu\hbar\omega=0.51\) per spin, and the nearer states couple more strongly than the absorbing pair itself. Isolated pairs are therefore not a controlled approximation here. Since \(I_0\) is also only assumed, the conductivity illustrates the formula and may be wrong by more than a factor of ten.
- **Temperature.** \(k_BT/\hbar\omega=0.14\). Phonon-assisted loss was not computed.
- **Repulsion between sites.** With an ideal metal plane at distance \(h\) in a uniform dielectric, \(V(r)=\frac{e^2}{4\pi\epsilon_0\epsilon_r}\bigl(\frac1r-\frac1{\sqrt{r^2+4h^2}}\bigr)\). At \(r_\omega\) this is 0.0031 meV, or 0.25 photon energies. The expression is for point charges; spreading each charge as \(e^{-2r/\xi}\) raises it to about 0.33.
- **On-site charging.** The same expression at \(r=\xi\) gives 0.49 meV, about 39 photon energies, a rough stand-in (charges spread as \(e^{-2r/\xi}\) give about 90). Either way the limit of strong on-site repulsion applies.

The last two multiply the conductivity by \(2(1+0.25)\approx2.5\), to about \(1.5\times10^{-5}\) S. This is the pair-model estimate with repulsion included, and its interaction factor is a leading-log, zero-temperature one. At 20 mK, thermal occupation of other pair states, mainly spin triplets in the two-electron regions, lowers it by about 15%.

Set beside real GaAs layers, the mass and permittivity are ordinary, while the 20 nm gate distance is unusually small. The flat clean-band \(\nu\) is doubtful for a strongly localized layer, and the result scales as \(\nu^2\) at fixed \(\xi\) and \(I_0\). Even with the 20 nm gate the repulsion exceeds one photon energy out to about 190 nm, so neighbouring states open a partial Coulomb gap. A rough classical model of such states puts the density of states within a few photon energies of the Fermi level near a fifth of \(\nu\). This effect is left out above and could lower the estimate by more than a factor of ten. Weak repulsion within the absorbing pair is also easily broken. At 40 nm gate distance, with \(r_\omega\) fixed, \(V/\hbar\omega\) rises to about 0.95 and the interaction factor to 3.9. With no gate, the bracket in \(V\) loses its second term and \(V\) grows about 120-fold, to some 30 photon energies. Mott's \(\omega^2\) form then no longer describes the layer at this frequency, and screening no longer cuts off the Coulomb gap. The complete values are in the numerical output.

## Table of computed values

```
pulse: absorbed energy / conductivity formula = 1.000025
pair integral d=1: sampled / formula = 1.0004
pair integral d=2: sampled / formula = 1.0004
pair integral d=3: sampled / formula = 1.0004
fluctuating tunnelling: y=6, kappa=1.0: average/y^2 = 1.5833
fluctuating tunnelling: y=20, kappa=0.7: average/y^2 = 1.1087
fluctuating tunnelling: y=100, kappa=1.5: average/y^2 = 1.0457
chain: W=6.0 hoppings, ring of 120 sites, 2600 rings, |E|<1.5
chain: mean nu = 0.1322 per site and hopping
chain: xi = 2.481 to 2.926 sites, kappa = 0.959
chain: w=0.00100-0.00227 hoppings: mean ln(1/w)=6.443, Q=9.603, r=21.33 sites
chain: w=0.00227-0.00514 hoppings: mean ln(1/w)=5.624, Q=6.442, r=18.62 sites
chain: w=0.00514-0.01167 hoppings: mean ln(1/w)=4.805, Q=4.845, r=16.31 sites
chain: w=0.01167-0.02646 hoppings: mean ln(1/w)=3.986, Q=3.578, r=13.69 sites
chain: w=0.02646-0.06000 hoppings: mean ln(1/w)=3.168, Q=2.212, r=11.18 sites
chain: slope of sqrt(Q) = 0.4594 +- 0.0243, theory 0.4237
chain: slope of distance = 3.079 +- 0.103 sites, theory 2.762
chain: Q(lowest bin)/Q(highest bin) = 4.342
spinful pair, no interaction: weight = 0.983 (theory 1)
spinful pair, U=20, V=0.0: weight = 1.972 (theory 2.0)
spinful pair, U=20, V=0.5: weight = 2.942 (theory 3.0)
GaAs: mass 0.067 m_e, permittivity 12.9, xi 50.0 nm, gate 20.0 nm
GaAs: frequency 3.0 GHz, temperature 20 mK
GaAs: photon energy = 0.01241 meV
GaAs: nu per spin = 1.399e-04 per meV nm^2
GaAs: I0 = 2.858 meV
GaAs: L = 6.133, Mott distance = 306.6 nm
GaAs: leading-log sheet conductivity, both spins = 5.220e-06 S
GaAs: full pair integral, both spins = 6.126e-06 S = 0.1581 e^2/h
GaAs: full / leading-log = 1.173
GaAs: resonant partners per state = 0.167
GaAs: kT / photon energy = 0.139
GaAs: inter-site repulsion = 0.00306 meV, / photon energy = 0.246
GaAs: on-site charging = 0.489 meV, / photon energy = 39.4
GaAs: interaction factor = 2.493, corrected conductivity = 1.527e-05 S
```
